# Injection enhancement in a narrow trench mesa

## Statement

In an injection-enhanced gate transistor (IEGT) all holes leave through narrow silicon mesas between trenches. Let $P$ be the cell pitch, $m$ the mesa width, $t$ the trench depth below the p-base, and $J_p$ the hole current density averaged over the cell area. Define

$$p_0=\frac{J_p\,P\,t}{2qD_0\,m},\qquad D_0=\frac{k_BT}{q}\,\mu_0,\qquad \sigma=1+\frac{\lambda}{m},$$

where $\mu_0$ is the hole mobility at low carrier density and far from any surface. The length $\lambda$ measures surface scattering, and the density $p_c$ measures carrier–carrier scattering. The hole density at the trench bottom is then

$$\boxed{\,p_t=\sigma\,p_c\left(e^{p_0/p_c}-1\right)\,}$$

It exceeds $p_0$ whenever $\lambda$, $p_0$ and $p_c$ are positive and finite.

**Premises**

1. There is one mesa per pitch. The floating p regions take no net hole current, and there is no recombination or generation in the mesa below the base.
2. The density varies with depth alone, and the hole current fills the width $m$ uniformly.
3. The mesa bulk is neutral with $n=p$; its doping is neglected.
4. The gate accumulation layers on the trench walls carry the electron current, so the electron current density in the mesa bulk is zero.
5. The base junction collects holes so that $p=0$ there.
6. Carriers are non-degenerate and obey the Einstein relation at one temperature $T$.
7. Scattering enters through a scalar mobility in each carrier's own drift–diffusion equation, without a drag term between electrons and holes. The assumed hole mobility is
$$\frac{1}{\mu_p}=\frac{1}{\mu_0}\left(1+\frac{\lambda}{m}+\frac{p}{p_c}\right).$$

The three terms add as scattering rates (Matthiessen's rule). The second is a width-averaged surface rate, and the third is the carrier–carrier rate.

**Convention.** The coordinate $x$ runs downward from the base junction at $x=0$ to the trench bottom at $x=t$. Current densities $j_n$ and $j_p$ are positive along $+x$. Holes flow upward, and $J_p$ is a positive magnitude, so $j_p=-J_pP/m$ in the mesa.

## Wrong attempt

**This attempt is wrong. Its result must not be used under the premises above.**

*Claim (wrong):* the density at the trench bottom is $p_0$, and it depends on the geometry through $Pt/m$ alone.

*Argument (wrong):*

(W1) The holes collected over one pitch pass through one mesa, so the upward hole current density there is $J_pP/m$.

(W2) Zero electron current fixes the field in the mesa. With this field the holes diffuse with twice their diffusion coefficient:

$$2qD_p\frac{dp}{dx}=\frac{J_pP}{m}.$$

(W3) The mesa is made of the same silicon as the wide n-base, so its holes have the mobility $\mu_0$, and $D_p=D_0$ at every depth.

(W4) The gradient is therefore constant. With $p(0)=0$,

$$p(x)=p_0\frac{x}{t},\qquad p(t)=p_0=\frac{J_pPt}{2qD_0m}\quad\textbf{(wrong)}.$$

## Symptom

*The linear profile does not conserve the hole current.*

Insert the profile from (W4) into the current equation, but use the mobility that belongs to its density and to the mesa width. The diffusion coefficient at depth $x$ is

$$D_p(x)=\frac{D_0}{\sigma+(p_0/p_c)(x/t)}.$$

The upward current carried by the profile, divided by the required current $J_pP/m$, is

$$\frac{2qD_p(x)\,p_0/t}{J_pP/m}=\frac{1}{\sigma+(p_0/p_c)(x/t)}.$$

This ratio should be 1 at every depth. Instead it is $1/\sigma$ at the base and $1/(\sigma+p_0/p_c)$ at the trench bottom. Two contradictions follow:

- The profile carries less than the required current at every depth.
- More holes leave at the top than enter at the bottom, although premise 1 excludes generation.

A constant change of $D_0$ would rescale the current but could not remove its variation with depth. The second contradiction therefore requires a mobility that varies along the mesa.

## Faulty line

The faulty line is **(W3)**. Equal material does not imply equal mobility. The mesa walls add the rate proportional to $\lambda/m$, and the carriers stored in the mesa add the rate proportional to $p/p_c$.

Lines (W1) and (W2) stand. Line (W4) follows from (W3) and falls with it.

## Mended derivation

**Step 1: the factor 2 survives.** In the mesa bulk the current equations are

$$j_n=q\mu_n nE+k_BT\mu_n\frac{dn}{dx},\qquad
j_p=q\mu_p pE-k_BT\mu_p\frac{dp}{dx}.$$

Setting $j_n=0$ and $n=p$ gives

$$E=-\frac{k_BT}{q}\frac1p\frac{dp}{dx}.$$

The electron mobility has cancelled, so its own dependence on density and width does not matter here. Substitution into the hole equation gives

$$j_p=-2k_BT\mu_p\frac{dp}{dx}=-2qD_p\frac{dp}{dx}.$$

Drift and diffusion contribute equally. This holds at each depth, whether or not $\mu_p$ is constant.

**Step 2: use the local mobility.** With $j_p=-J_pP/m$ and the mobility of premise 7,

$$\frac{1}{\sigma+p/p_c}\frac{dp}{dx}=\frac{J_pP}{2qD_0m}=\frac{p_0}{t}.$$

**Step 3: integrate.** From $p(0)=0$ to the density at depth $x$,

$$\int_0^{p(x)}\frac{dp'}{\sigma+p'/p_c}
=p_c\ln\left(1+\frac{p(x)}{\sigma p_c}\right)=p_0\frac{x}{t}.$$

Solving for the density gives

$$p(x)=\sigma p_c\left(e^{p_0x/(p_ct)}-1\right),$$

and $x=t$ gives the boxed result. The gradient now increases with depth by the amount needed to offset the falling mobility, and the hole current is conserved.

**Step 4: separate the two corrections.** With $u=p_0/p_c$,

$$\frac{p_t}{p_0}=\sigma\cdot\frac{e^u-1}{u}.$$

The first factor comes from the surfaces and the second from carrier–carrier scattering. Both exceed 1 for positive $\lambda$ and $u$, so the wrong attempt underestimates the density. When $\lambda/m\to0$ and $u\to0$, both factors tend to 1 and $p_t/p_0\to1$.

**Step 5: find the scaling.** At fixed $J_p$, $t$ and material parameters, differentiation of the boxed result gives

$$\frac{\partial\ln p_t}{\partial\ln P}=\frac{u}{1-e^{-u}},\qquad
-\frac{\partial\ln p_t}{\partial\ln m}=\frac{u}{1-e^{-u}}+\frac{\lambda}{m+\lambda}.$$

The wrong law gives 1 for both exponents. In the mended law both are larger than 1, and the density responds more strongly to a relative narrowing of the mesa than to an equal relative widening of the pitch.

The combination $Pt/m$ therefore no longer describes the geometry completely. If $P$ and $m$ shrink together, $p_0$ stays fixed but $\sigma$ grows, and so does $p_t$.

## Size of the error in a high-voltage cell

Consider a model cell of a 4500 V IEGT with floating p regions at 300 K. The voltage class identifies the setting and does not enter the mesa equation. All parameters in the following table are assumed.

| Assumed parameter | Value |
|---|---:|
| Hole current density $J_p$ | 15 A/cm² |
| Pitch $P$ | 20 µm |
| Mesa width $m$ | 1 µm |
| Trench depth below base $t$ | 4 µm |
| Mobility $\mu_0$ | 450 cm²/(V s) |
| Surface length $\lambda$ | 0.2 µm |
| Carrier–carrier density $p_c$ | 10¹⁷ cm⁻³ |

The geometric length $Pt/m$ is 80.0 µm, more than ten times the trench depth. The low-density diffusion coefficient is $D_0=$ 11.6 cm²/s.

| Quantity | Value |
|---|---:|
| Wrong density $p_0$ | 3.22 × 10¹⁶ cm⁻³ |
| Surface factor $\sigma$ | 1.20 |
| Carrier–carrier factor $(e^u-1)/u$ | 1.18 |
| Mended density $p_t$ | 4.56 × 10¹⁶ cm⁻³ |
| Ratio $p_t/p_0$ | 1.42 |
| Shortfall of the wrong density, $1-p_0/p_t$ | 29.4 % |

The symptom is visible in the same cell. With the correct local mobility, the wrong profile carries a fraction 0.833 of the required current at the base and 0.657 at the trench bottom.

The scaling exponents are 1.17 for the pitch and 1.34 for the inverse mesa width. Halving $P$ and $m$ together at fixed $J_p$ and $t$ leaves the wrong density unchanged, while the mended density rises by a factor 1.17.

The error also changes the pitch chosen for a prescribed density. Suppose the target is $p_0$ as listed above, with $J_p$, $m$ and $t$ held fixed. The mended law requires

$$P^*=P\,\frac{\ln(1+u/\sigma)}{u},$$

which is 14.8 µm instead of 20 µm.

## Range of the result

The boxed formula holds under premises 1–7. The exclusion of drag in premise 7 decides the carrier–carrier factor, as the following change of premise shows.

Suppose that carrier–carrier scattering instead transfers momentum from holes to electrons without loss. Let $v$ be the mean hole velocity along $+x$, let the electrons have zero mean velocity, and let $C$ be the friction coefficient. The force balances per volume become

$$qpE-k_BT\frac{dp}{dx}=\frac{q\sigma}{\mu_0}pv+Cp^2v,$$

$$-qpE-k_BT\frac{dp}{dx}=-Cp^2v.$$

Their sum contains neither the field nor $C$. With $j_p=qpv$ it gives

$$j_p=-\frac{2qD_0}{\sigma}\frac{dp}{dx},\qquad p_t=\sigma p_0.$$

Under this alternative premise the surface factor remains and the carrier–carrier factor drops out of the density. The shortfall of the wrong density in the model cell is then 16.7 %. The larger shortfall in the table belongs to the scalar-mobility model of premise 7.